**Rotatory strengths of Condon's one-electron model**

For an electron in a harmonic well with frequencies $\omega_1,\omega_2,\omega_3$ and perturbation $A\,xyz$, the first-order strength is $R_{100}=e^2\hbar^2A(\omega_2-\omega_3)/\{8m^3\omega_2\omega_3[(\omega_2+\omega_3)^2-\omega_1^2]\}$, with cyclic counterparts and $R_{011}=-R_{100}$. Here $e$ is the elementary charge, $m$ the electron mass, and the labels count the oscillator quanta along $x,y,z$. The program diagonalizes the Hamiltonian in a finite oscillator basis and asserts that, at weak coupling, the mixing amplitudes, transition moments, six strengths and dispersion sum agree with the derived formulas. It also asserts that the dispersion sum stays regular when one frequency equals the sum of the other two, and it confirms the factorized static sum algebraically. For each pair of equal frequencies it asserts, at full coupling, that the third-axis strength vanishes and the other two are non-zero and cancel on a common line. The output for 6, 7 and 9 eV shows single-excitation strengths within 0.04 % of first order. For 6, 6 and 9 eV it shows two opposite strengths of magnitude $1.27\times10^{-55}$ C² m³ s⁻¹ and a third equal to zero.

## Check in Python

```python
"""Rotatory strengths of Condon's one-electron model.

H = p^2/2m + m(w1^2 x^2 + w2^2 y^2 + w3^2 z^2)/2 + A x y z, charge -e.
R_n = Im <0|mu|n>.<n|mag|0>, mu = -e r, mag = -(e/2m) L.
Result under test, first order in A:
  R_100 = e^2 hbar^2 A (w2-w3) / (8 m^3 w2 w3 [(w2+w3)^2 - w1^2]),
  R_011 = -R_100, and cyclic permutations of the axes.
If two frequencies coincide, the third-axis strength is zero and the other
two cancel on a common line; they are not zero one by one.
The formulas are compared with diagonalization in an oscillator basis.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

e, m, hbar = const.e, const.m_e, const.hbar
ANGSTROM = 1e-10
SINGLE = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
DOUBLE = [(0, 1, 1), (1, 0, 1), (1, 1, 0)]


def kron3(a, b, c):
    return np.kron(np.kron(a, b), c)


class Model:
    """Eigenstates and transition moments in a product oscillator basis."""

    def __init__(self, energies_ev, A, size=8):
        self.size = size
        w = np.array(energies_ev) * e / hbar
        low = np.diag(np.sqrt(np.arange(1.0, size)), 1)
        one = np.eye(size)
        # momentum matrices are i times the real matrices k
        x, y, z = [np.sqrt(hbar / (2*m*f)) * (low + low.T) for f in w]
        kx, ky, kz = [np.sqrt(m*hbar*f/2) * (low.T - low) for f in w]
        n = np.indices((size,) * 3).reshape(3, -1)
        H = np.diag(np.array(energies_ev) @ (n + 0.5))
        H = H + A * kron3(x, y, z) / e
        # twofold rotations about the axes give four symmetry classes
        label = 2 * ((n[0] + n[1]) % 2) + (n[1] + n[2]) % 2
        assert np.all(H[label[:, None] != label[None, :]] == 0)
        self.E = np.zeros(size**3)
        self.U = np.zeros((size**3, size**3))
        for c in range(4):
            idx = np.where(label == c)[0]
            val, vec = np.linalg.eigh(H[np.ix_(idx, idx)])
            self.E[idx] = val
            self.U[np.ix_(idx, idx)] = vec
        self.ground = self.find((0, 0, 0))
        g = self.state((0, 0, 0))
        pos = [kron3(x, one, one), kron3(one, y, one), kron3(one, one, z)]
        ang = [kron3(one, y, kz) - kron3(one, ky, z),
               kron3(kx, one, z) - kron3(x, one, kz),
               kron3(x, ky, one) - kron3(kx, y, one)]
        self.r = np.array([self.U.T @ (q @ g) for q in pos])
        self.l = np.array([self.U.T @ (q @ g) for q in ang])
        self.R = e**2 / (2*m) * np.sum(self.r * self.l, axis=0)

    def index(self, n):
        return (n[0]*self.size + n[1])*self.size + n[2]

    def find(self, n):
        return int(np.argmax(np.abs(self.U[self.index(n)])))

    def state(self, n):
        v = self.U[:, self.find(n)]
        return v * np.sign(v[self.index(n)])

    def moments(self, n, axis):
        """<0|r|n> and <n|L|0>/i along axis, main amplitude positive."""
        j = self.find(n)
        s = np.sign(self.U[self.index(n), j])
        return s * self.r[axis, j], s * self.l[axis, j]

    def strengths(self, labels):
        return np.array([self.R[self.find(n)] for n in labels])

    def dispersion_terms(self, photon_ev):
        keep = np.arange(len(self.E)) != self.ground
        wn = (self.E[keep] - self.E[self.ground]) * e / hbar
        return self.R[keep] / (wn**2 - (photon_ev*e/hbar)**2)


def strength_formula(energies_ev, A):
    w = np.array(energies_ev) * e / hbar
    out = []
    for k in range(3):
        a, b, c = np.roll(w, -k)
        out.append(e**2*hbar**2*A*(b-c) / (8*m**3*b*c*((b+c)**2 - a**2)))
    return np.array(out)


def dispersion_formula(energies_ev, A, photon_ev):
    w = np.array(energies_ev) * e / hbar
    v = photon_ev * e / hbar
    K = e**2 * hbar**2 * A / (8*m**3)
    total = 0.0
    for k in range(3):
        a, b, c = np.roll(w, -k)
        total += K*(b-c) / (b*c*(a**2 - v**2)*((b+c)**2 - v**2))
    return total


def static_formula(energies_ev, A):
    a, b, c = np.array(energies_ev) * e / hbar
    K = e**2 * hbar**2 * A / (8*m**3)
    s, q, p = a+b+c, a*b+b*c+c*a, a*b*c
    pairs = (a+b)*(b+c)*(c+a)
    return -K*(a-b)*(b-c)*(c-a)*(q*q + p*s) / (p*pairs)**2


def close(value, reference, rel):
    return np.allclose(value, reference, rtol=rel, atol=0)


# ---- worked example: model parameters
levels = (6.0, 7.0, 9.0)
A_ev = 0.2
A = A_ev * e / ANGSTROM**3
w1, w2, w3 = np.array(levels) * e / hbar
a1, a2, a3 = np.sqrt(hbar / (2*m*np.array([w1, w2, w3])))
g = A * a1 * a2 * a3
gap = (w2 + w3)**2 - w1**2

# ---- weak coupling: first-order formulas, errors of relative order A^2
weak_factor = 0.01
Aw, gw = A*weak_factor, g*weak_factor
weak = Model(levels, Aw)
c111 = -g / (hbar*(w1+w2+w3))
c011 = -g / (hbar*(w2+w3-w1))
c211 = np.sqrt(2) * c111
v0, v1 = weak.state((0, 0, 0)), weak.state((1, 0, 0))
assert close(v0[weak.index((1, 1, 1))], c111*weak_factor, 1e-4)
assert close(v1[weak.index((0, 1, 1))], c011*weak_factor, 1e-4)
assert close(v1[weak.index((2, 1, 1))], c211*weak_factor, 1e-4)

L100 = 2*m*A*a1*a2**2*a3**2*w1*(w2-w3) / (hbar*gap)
x011 = 2*A*a1**2*a2*a3*w1 / (hbar*gap)
L011 = m*a2*a3*(w3-w2)
assert close(weak.moments((1, 0, 0), 0), (a1, L100*weak_factor), 1e-4)
assert close(weak.moments((0, 1, 1), 0), (x011*weak_factor, L011), 1e-4)

R_weak = strength_formula(levels, Aw)
assert close(weak.strengths(SINGLE), R_weak, 1e-4)
assert close(weak.strengths(DOUBLE), -R_weak, 1e-4)
others = np.ones(len(weak.E), bool)
others[[weak.find(n) for n in SINGLE + DOUBLE]] = False
assert np.sum(np.abs(weak.R[others])) < 1e-4 * np.max(np.abs(R_weak))
for photon in (0.0, 2.0):
    assert close(np.sum(weak.dispersion_terms(photon)),
                 dispersion_formula(levels, Aw, photon), 1e-4)
assert close(np.sum(weak.dispersion_terms(0.0)),
             static_formula(levels, Aw), 1e-4)

# ---- resonance of one frequency with the sum of the others: sum is regular
resonant = (6.0, 7.0, 13.0)
res = Model(resonant, Aw)
for photon in (0.0, 2.0):
    assert close(np.sum(res.dispersion_terms(photon)),
                 dispersion_formula(resonant, Aw, photon), 1e-3)

# ---- algebraic factorization of the static sum
a, b, c = sp.symbols("a b c", positive=True)
static_sum = sum((v-w)/(v*w*u**2*(v+w)**2)
                 for u, v, w in ((a, b, c), (b, c, a), (c, a, b)))
factored = -((a-b)*(b-c)*(c-a)*((a*b+b*c+c*a)**2 + a*b*c*(a+b+c))
             / (a*b*c*(a+b)*(b+c)*(c+a))**2)
numerator = sp.fraction(sp.together(static_sum - factored))[0]
assert sp.expand(numerator) == 0

# ---- full coupling: basis convergence, sum rule, mirror image
full = Model(levels, A)
R_first = strength_formula(levels, A)
R_full = full.strengths(SINGLE)
R_full_double = full.strengths(DOUBLE)
assert close(Model(levels, A, size=6).strengths(SINGLE), R_full, 1e-4)
assert close(R_full, R_first, 0.02)
assert abs(np.sum(full.R)) < 1e-9 * np.sum(np.abs(full.R))
assert close(Model(levels, -A).strengths(SINGLE), -R_full, 1e-7)

# ---- coincident frequencies at full coupling, each pair in turn
for k in range(3):
    trial = [6.0, 6.0, 6.0]
    trial[k] = 9.0
    i, j = [n for n in range(3) if n != k]
    equal = Model(trial, A)
    for family in (SINGLE, DOUBLE):
        R = equal.strengths(family)
        scale = abs(R[i])
        assert scale > 0.5 * abs(strength_formula(trial, A)[i]) > 0
        assert abs(R[k]) < 1e-8*scale and abs(R[i] + R[j]) < 1e-8*scale
        Ei, Ej = [equal.E[equal.find(family[n])] for n in (i, j)]
        assert abs(Ei - Ej) < 1e-9
    for photon in (0.0, 2.0):
        terms = equal.dispersion_terms(photon)
        assert abs(np.sum(terms)) < 1e-8 * np.sum(np.abs(terms))
cubic = Model((7.0, 7.0, 7.0), A)
assert np.max(np.abs(cubic.strengths(SINGLE + DOUBLE))) \
    < 1e-8 * np.max(np.abs(R_full))

# ---- barrier of the metastable well, from the potential at its saddle
k1, k2, k3 = m * np.array([w1, w2, w3])**2
saddle = np.array([-np.sqrt(k2*k3), np.sqrt(k1*k3), np.sqrt(k1*k2)]) / A
xs, ys, zs = saddle
force = np.array([k1*xs + A*ys*zs, k2*ys + A*xs*zs, k3*zs + A*xs*ys])
assert np.max(np.abs(force)) < 1e-9 * abs(k1*xs)
barrier = 0.5*(k1*xs**2 + k2*ys**2 + k3*zs**2) + A*xs*ys*zs
assert close(barrier, 0.5*k1*k2*k3/A**2, 1e-9)

# ---- output
UNIT = 1e-55
debye_magneton = (1e-21/const.c) * const.physical_constants["Bohr magneton"][0]
print("Energies hbar*w1, w2, w3 (eV):", *levels)
print(f"Coupling A (eV/angstrom^3): {A_ev}")
for name, value in zip(("a1", "a2", "a3"), (a1, a2, a3)):
    print(f"Length {name} (angstrom): {value/ANGSTROM:.4f}")
print(f"Coupling energy g = A a1 a2 a3 (eV): {g/e:.5f}")
print(f"Barrier of the well (eV): {barrier/e:.0f}")
print(f"Amplitude of |111> in ground state, first order: {c111:.6f}")
print(f"Amplitude of |011> in |100>, first order: {c011:.6f}")
print(f"Amplitude of |211> in |100>, first order: {c211:.6f}")
print(f"<100|L_x|000>/(i hbar), first order: {L100/hbar:.4e}")
print(f"<011|L_x|000>/(i hbar), zeroth order: {L011/hbar:.5f}")
print(f"<000|x|011> (angstrom), first order: {x011/ANGSTROM:.4e}")
print("Strengths R in 1e-55 C^2 m^3/s: first order, diagonalized")
for n, r1, r2 in zip(SINGLE + DOUBLE, np.r_[R_first, -R_first],
                     np.r_[R_full, R_full_double]):
    print(f"  R_{''.join(map(str, n))}: {r1/UNIT:.4f}, {r2/UNIT:.4f}")
print("First-order R in debye*Bohr magneton:")
for n, r1 in zip(SINGLE, R_first):
    print(f"  R_{''.join(map(str, n))}: {r1/debye_magneton:.4e}")
print(f"Largest relative change beyond first order, single excitations (%): "
      f"{100*np.max(np.abs(R_full/R_first - 1)):.3f}")
print(f"Static sum S(0), first order (C^2 m^3 s): "
      f"{static_formula(levels, A):.4e}")
print(f"Static sum S(0), diagonalized (C^2 m^3 s): "
      f"{np.sum(full.dispersion_terms(0.0)):.4e}")
pair_levels = (6.0, 6.0, 9.0)
pair = Model(pair_levels, A)
print("Second case, energies (eV):", *pair_levels)
print("Strengths R in 1e-55 C^2 m^3/s: first order, diagonalized")
for n, r1, r2 in zip(SINGLE, strength_formula(pair_levels, A),
                     pair.strengths(SINGLE)):
    t1, t2 = round(r1/UNIT, 4) + 0.0, round(r2/UNIT, 4) + 0.0
    print(f"  R_{''.join(map(str, n))}: {t1:.4f}, {t2:.4f}")
print("OK")
```

It prints:

```
Energies hbar*w1, w2, w3 (eV): 6.0 7.0 9.0
Coupling A (eV/angstrom^3): 0.2
Length a1 (angstrom): 0.7969
Length a2 (angstrom): 0.7378
Length a3 (angstrom): 0.6506
Coupling energy g = A a1 a2 a3 (eV): 0.07650
Barrier of the well (eV): 4037
Amplitude of |111> in ground state, first order: -0.003477
Amplitude of |011> in |100>, first order: -0.007650
Amplitude of |211> in |100>, first order: -0.004918
<100|L_x|000>/(i hbar), first order: -5.2572e-04
<011|L_x|000>/(i hbar), zeroth order: 0.12599
<000|x|011> (angstrom), first order: 3.3252e-03
Strengths R in 1e-55 C^2 m^3/s: first order, diagonalized
  R_100: -0.6225, -0.6227
  R_010: 1.3617, 1.3622
  R_001: -1.1671, -1.1673
  R_011: 0.6225, 0.6222
  R_101: -1.3617, -1.3613
  R_110: 1.1671, 1.1672
First-order R in debye*Bohr magneton:
  R_100: -2.0122e-03
  R_010: 4.4017e-03
  R_001: -3.7729e-03
Largest relative change beyond first order, single excitations (%): 0.036
Static sum S(0), first order (C^2 m^3 s): -2.7086e-89
Static sum S(0), diagonalized (C^2 m^3 s): -2.7104e-89
Second case, energies (eV): 6.0 6.0 9.0
Strengths R in 1e-55 C^2 m^3/s: first order, diagonalized
  R_100: -1.2680, -1.2686
  R_010: 1.2680, 1.2686
  R_001: 0.0000, 0.0000
OK
```
